# Trap relaxation in the admittance of a double-Schottky grain boundary: a program that tests the result

```python
"""Small-signal admittance of a double-Schottky grain boundary with one trap level.

Result under test, for a voltage V + v*exp(i*w*t) across the boundary:
    Y = G0 + i*w*Chf + i*w*dC/(1 + i*w*tau)
G0  : slope of the steady current-voltage curve, per area
Chf : series capacitance of the two depletion layers, per area
dC  : excess capacitance due to the trap; it vanishes at zero bias
tau : trap relaxation time, shortened by electrostatic feedback
f   : trap occupation; phi, phi+V : left and right barriers (volts)
All internal quantities are in SI units.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
# Rough typical values for a ZnO varistor boundary
T = 300.0
eps_r = 9.0
mass_ratio = 0.27
Nd = 1e23            # donors, m^-3
Nt = 3e16            # traps, m^-2
Et = 0.75            # trap depth below interface band edge, eV
sigma = 1e-18        # capture cross-section, m^2
V_work = 1.0         # bias per boundary, V
mobility = 1e-2      # m^2/Vs
grain = 10e-6        # grain size, m
gap = 3.3            # band gap, eV

eps = eps_r * const.epsilon_0
mass = mass_ratio * const.m_e
Vt = kB * T / q
vbar = np.sqrt(8 * kB * T / (np.pi * mass))
Nc = 2 * (2 * np.pi * mass * kB * T / h**2) ** 1.5
n1 = Nc * np.exp(-Et / Vt)
root_charge = np.sqrt(2 * eps * q * Nd)


def left_barrier(f, V):
    S = q * Nt * f / root_charge
    return ((S - V / S) / 2) ** 2


def densities(f, V):
    phi = left_barrier(f, V)
    return Nd / 2 * np.exp(-phi / Vt), Nd / 2 * np.exp(-(phi + V) / Vt)


def trap_rate(f, V, gain_left=1.0, gain_right=1.0, cross=sigma):
    nL, nR = densities(f, V)
    capture = (1 - f) * (gain_left * nL + gain_right * nR)
    return cross * vbar * (capture - n1 * f * (gain_left + gain_right) / 2)


def steady_f(V, gain_left=1.0, gain_right=1.0):
    lowest = np.sqrt(abs(V)) * root_charge / (q * Nt) + 1e-9
    return brentq(trap_rate, lowest, 1 - 1e-12,
                  args=(V, gain_left, gain_right),
                  xtol=1e-16, rtol=1e-15, maxiter=300)


def electron_flows(f, V):
    """Electron flow out of the left grain and into the right grain."""
    nL, nR = densities(f, V)
    c = sigma * vbar
    direct = vbar / 2 * (nL - nR)
    half_emission = c * Nt * n1 * f / 2
    out_left = direct + c * Nt * (1 - f) * nR - half_emission
    into_right = direct - c * Nt * (1 - f) * nL + half_emission
    return out_left, into_right


def derived(V):
    """All derived small-signal quantities at bias V."""
    r = SimpleNamespace()
    r.f = steady_f(V)
    r.phi = left_barrier(r.f, V)
    r.nL, r.nR = densities(r.f, V)
    ns, c = r.nL + r.nR, sigma * vbar
    r.wL = np.sqrt(2 * eps * r.phi / (q * Nd))
    r.wR = np.sqrt(2 * eps * (r.phi + V) / (q * Nd))
    r.CL, r.CR = eps / r.wL, eps / r.wR
    r.Cs = r.CL + r.CR
    aR = r.CR / r.Cs
    r.Ct = q * Nt * r.f * (1 - r.f) / Vt
    r.tau0 = 1 / (c * (ns + n1))
    r.tau = r.tau0 / (1 + r.Ct / r.Cs)
    r.K = r.Ct * (aR - r.nR / ns) / (1 + r.Ct / r.Cs)
    U = (vbar - c * Nt * (1 - r.f)) / 2
    r.Lam = (r.nL - r.nR) * (q * U / (Vt * r.Cs) - c / 2)
    r.Chf = r.CL * r.CR / r.Cs
    r.dC = r.K * (r.Lam * r.tau - (0.5 - aR))
    r.Ghf = q * U / Vt * ((r.nL - r.nR) * aR + r.nR)
    r.G0 = r.Ghf - r.Lam * r.K
    r.Ginf = r.G0 + r.dC / r.tau
    r.p = 2 * sigma * Nt * (1 - r.f)
    r.J = q * (r.nL - r.nR) * U
    return r


def spectrum(r, w):
    x = (w * r.tau) ** 2
    return r.Chf + r.dC / (1 + x), r.G0 + r.dC * w**2 * r.tau / (1 + x)


def simulated(V, w, tau, amplitude=1e-4):
    """Admittance from time integration, by the left and right balances."""
    period = 2 * np.pi / w
    cycles = int(np.ceil(18 * tau / period)) + 1
    t = (cycles + np.arange(64) / 64) * period
    drive = lambda s: V + amplitude * np.cos(w * s)
    sol = solve_ivp(lambda s, y: [trap_rate(y[0], drive(s))],
                    (0, (cycles + 1) * period), [steady_f(V)],
                    method="DOP853", t_eval=t, rtol=1e-11, atol=1e-13,
                    max_step=period / 8)
    assert sol.success
    f, volt = sol.y[0], drive(t)
    project = lambda x: 2 * np.mean((x - x.mean()) * np.exp(-1j * w * t)) / amplitude
    out_left, into_right = electron_flows(f, volt)
    phi = left_barrier(f, volt)
    QL, QR = root_charge * np.sqrt(phi), root_charge * np.sqrt(phi + volt)
    return (q * project(out_left) - 1j * w * project(QL),
            q * project(into_right) + 1j * w * project(QR))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Flux carried by a half-Maxwellian, per unit of its density
speed_unit = np.sqrt(2 * kB * T / mass)
flux = quad(lambda u: u * np.exp(-u * u), 0, np.inf)[0]
dens = quad(lambda u: np.exp(-u * u), 0, np.inf)[0]
assert close(speed_unit * flux / dens, vbar / 2, 1e-8)

R = derived(V_work)
# Frequency response against the nonlinear time-domain model
worst = 0.0
sim_C_unit = None
for wt in (0.3, 1.0, 4.0, 30.0):
    w = wt / R.tau
    C, G = spectrum(R, w)
    for Y in simulated(V_work, w, R.tau):
        worst = max(worst, abs(Y.imag / w / C - 1), abs(Y.real / G - 1))
    if wt == 1.0:
        sim_C_unit = Y.imag / w
assert worst < 2e-3

# Zero bias: no relaxation, only the depletion capacitance
Z = derived(0.0)
assert abs(Z.dC) < 1e-9 * Z.Chf
zero_C = []
for wt in (0.5, 2.0):
    w = wt / Z.tau
    for Y in simulated(0.0, w, Z.tau):
        zero_C.append(Y.imag / w)
        assert close(Y.imag / w, Z.Chf, 1e-2)
        assert close(Y.real, Z.G0, 1e-3)

# Low- and high-frequency limits and the trap rate by finite differences
d = 1e-4
steady_J = lambda V: q * electron_flows(steady_f(V), V)[0]
slope = (steady_J(V_work + d) - steady_J(V_work - d)) / (2 * d)
assert close(slope, R.G0, 1e-4)
mean_J = lambda V: q * sum(electron_flows(R.f, V)) / 2
frozen_G = (mean_J(V_work + d) - mean_J(V_work - d)) / (2 * d)
assert close(frozen_G, R.Ghf, 1e-4)
right_Q = lambda V: root_charge * np.sqrt(left_barrier(R.f, V) + V)
frozen_C = (right_Q(V_work + d) - right_Q(V_work - d)) / (2 * d)
assert close(frozen_C, R.Chf, 1e-5)
# With displacement through unequal layers the plateau of G is G0 + dC/tau
w_high = 100 / R.tau
Y_high = simulated(V_work, w_high, R.tau)[0]
assert close(Y_high.real, R.Ginf, 1e-3)
df = 1e-6
rate = -(trap_rate(R.f + df, V_work) - trap_rate(R.f - df, V_work)) / (2 * df)
assert close(rate, 1 / R.tau, 1e-5)

# Parity, quadratic onset, and the large-bias estimate
assert close(derived(-0.3).dC, derived(0.3).dC, 1e-6)
onset = derived(2e-3).dC / derived(1e-3).dC
assert close(onset, 4.0, 1e-2)
estimate = R.CR * (1 - R.tau / R.tau0) ** 2 / R.p
assert close(estimate, R.dC, 0.03)
biases = (0.1, 0.25, 0.5, 1.0, 1.5)
table = [derived(V) for V in biases]
assert all(r.dC > 0 for r in table)

# Neglected effects, sized at the working point
FL, FR = q * Nd * R.wL / eps, q * Nd * R.wR / eps
wkb = lambda F: 4 * np.sqrt(2 * mass) * (kB * T) ** 1.5 / (3 * hbar * q * F)
gain = lambda a, top: 1 + quad(lambda z: np.exp(z - a * z**1.5), 0, top)[0]
gain_L = gain(wkb(FL), R.phi / Vt)
gain_R = gain(wkb(FR), Et / Vt)
gain_top = gain(wkb(FL) + wkb(FR), R.phi / Vt)
f_tun = steady_f(V_work, gain_L, gain_R)
phi_tun = left_barrier(f_tun, V_work)
rate_tun = -(trap_rate(f_tun + df, V_work, gain_L, gain_R)
             - trap_rate(f_tun - df, V_work, gain_L, gain_R)) / (2 * df)
supply = 1 / (1 + vbar / 4 / (mobility * FL))
tail = 1 - np.sqrt(1 - Vt / R.phi)
wavelength = h / np.sqrt(2 * np.pi * mass * kB * T)


def disorder(sheet_noise, trap_cap):
    """rms interface potential from randomly placed traps (volts)."""
    def mode(k):
        stiff = eps * k * (1 / np.tanh(k * R.wL) + 1 / np.tanh(k * R.wR))
        return k / (2 * np.pi) * q**2 * sheet_noise / (stiff + trap_cap) ** 2
    scale = 1 / wavelength
    return np.sqrt(quad(lambda s: mode(s * scale) * scale, 1e-6, 1)[0])


rms_frozen = disorder(Nt * R.f, 0.0)
rms_screened = disorder(Nt * R.f**2, R.Ct)
grain_drop = grain / (q * Nd * mobility) * R.Ginf

nF, uS = 1e5, 1e2    # F/m^2 -> nF/cm^2 ; S/m^2 -> uS/cm^2
print(f"Inputs: T = {T:.0f} K, eps_r = {eps_r:.1f}, m*/m = {mass_ratio}, V = {V_work} V")
print(f"Nd = {Nd*1e-6:.1e} cm^-3, Nt = {Nt*1e-4:.1e} cm^-2, Et = {Et} eV")
print(f"capture cross-section = {sigma*1e4:.1e} cm^2")
print(f"thermal voltage = {Vt*1e3:.3f} mV, mean speed = {vbar*100:.3e} cm/s")
print(f"Nc = {Nc*1e-6:.3e} cm^-3, n1 = {n1*1e-6:.3e} cm^-3")
print(f"zero bias: f = {Z.f:.4f}, barrier = {Z.phi:.4f} eV, tau = {Z.tau*1e3:.1f} ms")
print(f"zero bias: Chf = {Z.Chf*nF:.2f} nF/cm^2, G = {Z.G0*uS:.2f} uS/cm^2")
print(f"zero bias: simulated C = {min(zero_C)*nF:.2f} to {max(zero_C)*nF:.2f} nF/cm^2")
print(f"working point: f = {R.f:.4f}, left barrier = {R.phi:.4f} eV")
print(f"interface electrons nL = {R.nL*1e-6:.3e} cm^-3, nR = {R.nR*1e-6:.1e} cm^-3")
print(f"depletion widths: left {R.wL*1e9:.1f} nm, right {R.wR*1e9:.1f} nm")
print(f"CL = {R.CL*nF:.1f}, CR = {R.CR*nF:.1f}, Cs = {R.Cs*nF:.1f} nF/cm^2")
print(f"trap capacitance Ct = {R.Ct*nF:.0f} nF/cm^2, Ct/Cs = {R.Ct/R.Cs:.2f}")
print(f"tau0 = {R.tau0:.3f} s, tau = {R.tau*1e3:.2f} ms")
print(f"relaxation frequency = {1/(2*np.pi*R.tau):.3f} Hz")
print(f"K = {R.K*nF:.2f} nF/cm^2, Lambda*tau = {R.Lam*R.tau:.2f}, 1/2-aR = {0.5-R.CR/R.Cs:.4f}")
print(f"capture probability per crossing p = {R.p:.5f}")
print(f"Chf = {R.Chf*nF:.2f} nF/cm^2, dC = {R.dC*nF:.0f} nF/cm^2, ratio {R.dC/R.Chf:.1f}")
print(f"large-bias estimate of dC = {estimate*nF:.0f} nF/cm^2")
print(f"current density = {R.J*1e-4*1e6:.3f} uA/cm^2")
print(f"G0 = {R.G0*uS:.3f}, Ghf = {R.Ghf*uS:.3f}, G(infinity) = {R.Ginf*uS:.3f} uS/cm^2")
print(f"steady-curve slope by differences = {slope*uS:.3f} uS/cm^2")
print(f"C at w*tau=1: simulated {sim_C_unit*nF:.1f}, formula {spectrum(R,1/R.tau)[0]*nF:.1f} nF/cm^2")
print(f"largest relative deviation, simulation vs formula = {worst:.1e}")
print(f"dC(2 mV)/dC(1 mV) = {onset:.4f}")
for freq in (0.1, 1.0, 10.0, 100.0, 1000.0):
    C, G = spectrum(R, 2 * np.pi * freq)
    print(f"{freq:7.1f} Hz: C = {C*nF:9.2f} nF/cm^2, G = {G*uS:8.3f} uS/cm^2")
for V, r in zip(biases, table):
    print(f"V = {V:4.2f} V: barrier {r.phi:.4f} eV, f {r.f:.3f}, tau {r.tau*1e3:.1f} ms, dC {r.dC*nF:.0f} nF/cm^2")
print(f"interface fields: left {FL*1e-8:.3f}, right {FR*1e-8:.3f} MV/cm")
print(f"tunnelling factors: trap-left {gain_L:.2f}, trap-right {gain_R:.2f}, barrier top {gain_top:.2f}")
print(f"with trap tunnelling: barrier {phi_tun:.4f} eV, tau {1e3/rate_tun:.2f} ms")
print(f"diffusion-limited supply factor (mobility {mobility*1e4:.0f} cm^2/Vs) = {supply:.2f}")
print(f"free-carrier tail lowers left depletion charge by {tail*100:.1f} %")
print(f"degeneracy measure Nd/Nc = {Nd/Nc:.3f}")
print(f"thermal wavelength (disorder cut-off) = {wavelength*1e9:.2f} nm")
print(f"rms disorder: frozen traps {rms_frozen*1e3:.0f} mV, self-screened {rms_screened*1e3:.0f} mV")
print(f"grain resistance x G(infinity), {grain*1e6:.0f} um grain = {grain_drop:.1e}")
print(f"largest electron energy = {R.phi+V_work:.2f} eV, gap about {gap} eV")
print("OK")
```

It prints:

```
Inputs: T = 300 K, eps_r = 9.0, m*/m = 0.27, V = 1.0 V
Nd = 1.0e+17 cm^-3, Nt = 3.0e+12 cm^-2, Et = 0.75 eV
capture cross-section = 1.0e-14 cm^2
thermal voltage = 25.852 mV, mean speed = 2.071e+07 cm/s
Nc = 3.521e+18 cm^-3, n1 = 8.855e+05 cm^-3
zero bias: f = 0.5377, barrier = 0.6540 eV, tau = 103.4 ms
zero bias: Chf = 49.40 nF/cm^2, G = 32.59 uS/cm^2
zero bias: simulated C = 49.40 to 49.40 nF/cm^2
working point: f = 0.6849, left barrier = 0.6199 eV
interface electrons nL = 1.925e+06 cm^-3, nR = 3.1e-11 cm^-3
depletion widths: left 78.5 nm, right 126.9 nm
CL = 101.5, CR = 62.8, Cs = 164.2 nF/cm^2
trap capacitance Ct = 4012 nF/cm^2, Ct/Cs = 24.43
tau0 = 1.718 s, tau = 67.58 ms
relaxation frequency = 2.355 Hz
K = 60.31 nF/cm^2, Lambda*tau = 50.32, 1/2-aR = 0.1178
capture probability per crossing p = 0.01891
Chf = 38.78 nF/cm^2, dC = 3028 nF/cm^2, ratio 78.1
large-bias estimate of dC = 3064 nF/cm^2
current density = 3.163 uA/cm^2
G0 = 1.851, Ghf = 46.757, G(infinity) = 46.652 uS/cm^2
steady-curve slope by differences = 1.851 uS/cm^2
C at w*tau=1: simulated 1552.5, formula 1552.5 nF/cm^2
largest relative deviation, simulation vs formula = 2.9e-07
dC(2 mV)/dC(1 mV) = 3.9970
    0.1 Hz: C =   3060.85 nF/cm^2, G =    1.931 uS/cm^2
    1.0 Hz: C =   2603.86 nF/cm^2, G =    8.694 uS/cm^2
   10.0 Hz: C =    197.89 nF/cm^2, G =   44.298 uS/cm^2
  100.0 Hz: C =     40.46 nF/cm^2, G =   46.627 uS/cm^2
 1000.0 Hz: C =     38.80 nF/cm^2, G =   46.652 uS/cm^2
V = 0.10 V: barrier 0.6354 eV, f 0.550, tau 99.0 ms, dC 2877 nF/cm^2
V = 0.25 V: barrier 0.6320 eV, f 0.577, tau 90.7 ms, dC 3046 nF/cm^2
V = 0.50 V: barrier 0.6277 eV, f 0.616, tau 80.6 ms, dC 2982 nF/cm^2
V = 1.00 V: barrier 0.6199 eV, f 0.685, tau 67.6 ms, dC 3028 nF/cm^2
V = 1.50 V: barrier 0.6125 eV, f 0.743, tau 59.3 ms, dC 3240 nF/cm^2
interface fields: left 0.158, right 0.255 MV/cm
tunnelling factors: trap-left 3.35, trap-right 6.42, barrier top 2.26
with trap tunnelling: barrier 0.6106 eV, tau 13.99 ms
diffusion-limited supply factor (mobility 100 cm^2/Vs) = 0.75
free-carrier tail lowers left depletion charge by 2.1 %
degeneracy measure Nd/Nc = 0.028
thermal wavelength (disorder cut-off) = 8.28 nm
rms disorder: frozen traps 94 mV, self-screened 12 mV
grain resistance x G(infinity), 10 um grain = 2.9e-08
largest electron energy = 1.62 eV, gap about 3.3 eV
OK
```
